# Appendix: Adiabatic invariance of the magnetic moment and the mirror loss cone

## 1. Premises and conventions

A non-relativistic particle of mass $m$ and charge $q$ moves in vacuum near the axis of an axisymmetric field. SI units are used. Collisions, radiation, space charge and the fields of other particles are left out.

**Fields.** On the axis the magnetic field has the component $B_z(z,t)$, which does not vanish on the path, and the electrostatic potential is $\varphi(z)$. The $z$ axis points in the direction that makes $qB_z>0$. For an electron the field therefore points along $-z$. The magnitude is $B=|B_z|$. A prime denotes $\partial/\partial z$, a dot the time derivative along the trajectory, and an asterisk complex conjugation.

With $r$ the distance from the axis, the potentials are kept to second order in $r$ in the Lagrangian of the particle:
$$A_\theta=\tfrac12 rB_z(z,t),\qquad \Phi(r,z)=\varphi(z)-\tfrac14 r^2\varphi''(z).$$
The second form follows from Laplace's equation: the radial part of the Laplacian of $-r^2\varphi''/4$ is $-\varphi''$, which cancels the axial part at lowest order. From $\mathbf B=\nabla\times\mathbf A$ and $\mathbf E=-\nabla\Phi-\partial_t\mathbf A$,
$$B_r=-\tfrac12 rB_z',\qquad E_\theta=-\tfrac12 r\,\partial_tB_z,\qquad E_r=\tfrac12 r\varphi''.$$

**Slow variation.** Define the positive gyrofrequency $\omega=qB_z/m=|q|B/m$. Let $v$ be the largest speed on the path, $L$ the length and $\tau$ the time over which the fields vary. This means that $|B'|/B\le 1/L$ and $|\partial_tB|/B\le1/\tau$, that each further derivative brings another factor of order $1/L$ or $1/\tau$, and that $|q\varphi'|$ and $|q\varphi''|$ are at most of order $mv^2/L$ and $mv^2/L^2$. The small parameter $\varepsilon$ is the largest value on the path of
$$\frac{v}{\omega L}+\frac{1}{\omega\tau}.$$
The particle and its guiding centre stay within a distance of order $v/\omega$ from the axis. One passage is considered, during which the gyrophase advances by an amount of order $1/\varepsilon$.

**Velocities.** The velocity components across and along the axis are identified with $v_\perp$ and $v_\parallel$. The field direction differs from the axis by an angle of about $r|B'|/2B$, which is of order $\varepsilon$ under the premises. To this order the path coordinate $s$ along the field equals $z$.

The magnetic moment is
$$\mu=\frac{mv_\perp^2}{2B}.$$

## 2. Transverse equation of motion

Combine the transverse coordinates into $\zeta=x+iy$ and the transverse velocities into $u=\dot\zeta$, so that $v_\perp=|u|$. The radial field gives $B_x+iB_y=-\tfrac12B_z'\zeta$, and the induced field gives $E_x+iE_y=-\tfrac i2(\partial_tB_z)\zeta$.

The transverse part of $\mathbf v\times\mathbf B$ is
$$(v_yB_z-v_zB_y)+i(v_zB_x-v_xB_z)=-iB_zu+iv_z(B_x+iB_y).$$
Inserting the fields into the Lorentz force and dividing by $m$ yields
$$\dot u=-i\omega u-\tfrac i2\left(\partial_t\omega+v_z\omega'\right)\zeta+\frac{q\varphi''}{2m}\zeta .$$
The bracket is the total derivative $\dot\omega$ along the trajectory. A field that changes in time and a field that changes along the path thus enter in the same way. With
$$\eta=\frac{\dot\omega}{\omega^2},\qquad \kappa=\frac{q\varphi''}{2m\omega^2},$$
the equation becomes
$$\dot u=-i\omega u-\tfrac i2\eta\omega^2\zeta+\kappa\omega^2\zeta. \tag{1}$$
By the premises $|\eta|\le\varepsilon$, and $\kappa$ is of order $\varepsilon^2$.

## 3. Gyration and guiding centre

In a uniform, constant magnetic field without an electric field, $u$ is proportional to $e^{-i\omega t}$, and $\zeta-iu/\omega$ is constant. This combination is the guiding centre. Keep the same definition when the fields vary:
$$Z=\zeta-\frac{iu}{\omega},\qquad \zeta=Z+\frac{iu}{\omega}.$$
The gyroradius is $\rho=|u|/\omega$. Introduce the scaled amplitudes
$$a=\frac{u}{\sqrt\omega},\qquad b=\sqrt\omega\,Z,$$
for which $|b|/|a|=|Z|/\rho$. The first amplitude carries the magnetic moment, because
$$|a|^2=\frac{v_\perp^2}{\omega}=\frac{mv_\perp^2}{|q|B}=\frac{2\mu}{|q|}. \tag{2}$$

Use the gyrophase $\Theta=\int\omega\,dt$ as independent variable. Differentiating $a$ gives
$$\frac{da}{d\Theta}=\frac1\omega\left(\frac{\dot u}{\sqrt\omega}-\frac{\dot\omega\,u}{2\omega^{3/2}}\right).$$
In $\dot u$, the part $iu/\omega$ of $\zeta$ contributes $+\tfrac12\eta\omega u$ through the second term of (1). The derivative of $1/\sqrt\omega$ cancels it. What remains is
$$\frac{da}{d\Theta}=-ia-\tfrac i2\eta b+\kappa(b+ia). \tag{3}$$
For the guiding centre,
$$\dot Z=u-\frac{i\dot u}{\omega}+i\eta u,\qquad \frac{db}{d\Theta}=\frac1\omega\left(\sqrt\omega\,\dot Z+\frac{\dot\omega Z}{2\sqrt\omega}\right).$$
Inserting (1) cancels the terms in $u$ of order one and the terms in $\eta Z$, and leaves
$$\frac{db}{d\Theta}=\tfrac i2\eta a-i\kappa(b+ia). \tag{4}$$
The amplitude $a$ rotates once per gyration, while $b$ has no such rotation. The slow variation of the field couples the two.

## 4. Bound on the change of the magnetic moment

Multiplying (3) by $2a^*$ and (4) by $2b^*$ and taking real parts gives the same rate for both squares:
$$\frac{d|a|^2}{d\Theta}=\frac{d|b|^2}{d\Theta}=\eta\,\mathrm{Im}(a^*b)+2\kappa\,\mathrm{Re}(a^*b). \tag{5}$$
Hence $|a|^2-|b|^2$ is constant. With $S=|a|^2+|b|^2$, any change of $|a|^2$ is half the change of $S$.

The rate in (5) has a term of first order in $\varepsilon$. Over a phase of order $1/\varepsilon$ it could add up to a change of order one if it kept its sign. To show that it does not, differentiate the product $a^*b$ by (3) and (4) and take the real part:
$$\frac{d}{d\Theta}\mathrm{Re}(a^*b)=-\mathrm{Im}(a^*b)+\kappa\left[S+2\,\mathrm{Im}(a^*b)\right]. \tag{6}$$
Apart from the terms in $\kappa$, the first-order rate is $\eta$ times the derivative of a bounded quantity. This suggests the corrected sum
$$G=S+2\eta\,\mathrm{Re}(a^*b).$$
From (5) and (6) the terms $2\eta\,\mathrm{Im}(a^*b)$ cancel in its derivative:
$$\frac{dG}{d\Theta}=2\frac{d\eta}{d\Theta}\mathrm{Re}(a^*b)+4\kappa\,\mathrm{Re}(a^*b)+2\eta\kappa\left[S+2\,\mathrm{Im}(a^*b)\right]. \tag{7}$$

The inequality $2|a||b|\le S$ bounds both $2|\mathrm{Re}(a^*b)|$ and $2|\mathrm{Im}(a^*b)|$ by $S$. Therefore, for $\varepsilon<1$,
$$(1-\varepsilon)S\le G\le(1+\varepsilon)S,$$
$$\left|\frac{d\ln G}{d\Theta}\right|\le\frac{1}{1-\varepsilon}\left[\left|\frac{d\eta}{d\Theta}\right|+(2+4\varepsilon)|\kappa|\right].$$
Integrate from the start, marked by the subscript 0, and return from $G$ to $S$. The result is $e^{-\Lambda}\le S/S_0\le e^{\Lambda}$ with
$$\Lambda=\ln\frac{1+\varepsilon}{1-\varepsilon}+\frac1{1-\varepsilon}\int\left[\left|\frac{d\eta}{d\Theta}\right|+(2+4\varepsilon)|\kappa|\right]d\Theta. \tag{8}$$
Since $S_0/|a_0|^2=1+|Z_0|^2/\rho_0^2$, equation (2) gives
$$\frac{|\mu-\mu_0|}{\mu_0}\le\frac12\left(1+\frac{|Z_0|^2}{\rho_0^2}\right)\left(e^\Lambda-1\right). \tag{9}$$

It remains to find the order of $\Lambda$. Differentiating $\eta$ brings either another derivative of the field or the axial acceleration. The former adds a factor of order $\varepsilon$ per unit phase. The latter is at most of order $v^2/L$, as equation (11) below shows, and has the same effect. So $d\eta/d\Theta$ and $\kappa$ are of order $\varepsilon^2$, and their integrals over a phase of order $1/\varepsilon$ are of order $\varepsilon$. The logarithm in (8) is also of order $\varepsilon$. Thus
$$\mu=\mu_0\left[1+O(\varepsilon)\right] \tag{10}$$
for one passage with $|Z_0|$ of order $\rho_0$. This is the adiabatic invariance of the magnetic moment.

**Constant $\eta$.** For $\kappa=0$ and constant $\eta$, equation (7) makes $G$ constant. Because $|a|^2-|b|^2$ is constant too, so is $|a|^2+\eta\,\mathrm{Re}(a^*b)$. The moment then oscillates about a fixed level without drift, however far the field changes.

## 5. Parallel force

The axial component of the Lorentz force contains
$$v_xB_y-v_yB_x=\mathrm{Im}\left[u^*(B_x+iB_y)\right]=-\tfrac12B_z'\,\mathrm{Im}(u^*\zeta).$$
The definitions of $a$ and $b$ give $u^*\zeta=a^*b+i|a|^2$. Hence
$$m\dot v_z=-q\,\partial_z\Phi-\frac{m\omega'}2|a|^2-\frac{m\omega'}2\,\mathrm{Im}(a^*b). \tag{11}$$
With $\omega'=|q|B'/m$ and (2), the second term on the right is $-\mu B'$. Every magnetic term is at most of order $m\omega'S$, and $S$ is of order $v^2/\omega$. The acceleration is therefore at most of order $v^2/L$, as used above.

The last term of (11) oscillates. By (6), its contribution to $v_z$ is
$$-\frac12\int\frac{\omega'}{\omega}\,\mathrm{Im}(a^*b)\,d\Theta
=\frac12\int\frac{\omega'}{\omega}\,d\,\mathrm{Re}(a^*b)-\frac12\int\frac{\omega'}{\omega}\,\kappa\left[S+2\,\mathrm{Im}(a^*b)\right]d\Theta .$$
Integrate the first part by parts. The boundary terms are of order $S/L$, that is, of order $v^2/(\omega L)$, or $\varepsilon v$. The remaining integral contains the change of $\omega'/\omega$, which is of order $1/L$ over the passage, and is of the same order. The part with $\kappa$ is at most of order $\varepsilon^2v$. The oscillating force thus changes the axial velocity by no more than order $\varepsilon v$.

The radial correction in $\Phi$ adds the force $\tfrac14qr^2\varphi'''$. It is smaller than the scale $mv^2/L$ by a factor of order $r^2/L^2$, which is of order $\varepsilon^2$. To leading order,
$$m\frac{dv_\parallel}{dt}=-\mu\frac{dB}{ds}-q\frac{d\varphi}{ds}. \tag{12}$$
The magnetic part pushes the particle towards weaker field for either sign of charge, since $\mu$ is positive.

## 6. Energy and turning points

From here on the fields are static. The magnetic force is perpendicular to the velocity and does no work, so $\tfrac12m(v_\perp^2+v_\parallel^2)+q\Phi$ is constant. Replacing $\Phi$ by its axis value $\varphi$ changes this energy by $\tfrac14qr^2\varphi''=\tfrac12m\omega^2r^2\kappa$, which is of order $\varepsilon^2mv^2$. With $\tfrac12mv_\perp^2=\mu B$,
$$W=\tfrac12mv_\parallel^2+\mu B(s)+q\varphi(s). \tag{13}$$
Both $W$ and $\mu$ are constant to leading order. The parallel motion is therefore that of a particle in the effective potential $\mu B+q\varphi$. A particle passes through a given region if
$$W>\mu B(s)+q\varphi(s)\quad\text{at every }s\text{ on the way}. \tag{14}$$
If the effective potential rises through the value $W$, $v_\parallel$ vanishes there, and (12) turns the particle back.

## 7. Loss cone without a potential

Let a particle start where the field is $B_0$, with pitch angle $\theta$ between velocity and field axis. The field rises to its maximum $B_m$ in the throat of the mirror, and the mirror ratio is $R_m=B_m/B_0>1$. For $\varphi=0$ the energy is kinetic, and
$$\mu=\frac{W\sin^2\theta}{B_0}.$$
Condition (14) is most demanding at the maximum field, where it reads $W>\mu B_m$. The particle escapes if
$$\sin^2\theta<\frac1{R_m}. \tag{15}$$
Mass, charge and energy have dropped out. They enter through the premise that $\varepsilon$ is small.

Let the velocity directions at $B_0$ be isotropic, and let equal mirrors stand at both ends. The directions in (15) form two cones of half-angle $\theta_m=\arcsin R_m^{-1/2}$. The fraction of directions in them is
$$f=2\cdot\frac12\int_0^{\theta_m}\sin\theta\,d\theta=1-\cos\theta_m=1-\sqrt{1-\frac1{R_m}}. \tag{16}$$
For particles distributed isotropically over the hemisphere that faces one mirror, the normalisation doubles and one cone counts. The fraction of that hemisphere is again $f$.

## 8. Loss cone with a potential

Let $E_0$ be the kinetic energy at the start and $\Delta\varphi(s)=\varphi(s)-\varphi_0$ the potential relative to the start. Then $W=E_0+q\varphi_0$ and $\mu=E_0\sin^2\theta/B_0$. Condition (14) becomes
$$\sin^2\theta<X(s)=\frac{B_0}{B(s)}\left[1-\frac{q\,\Delta\varphi(s)}{E_0}\right]\quad\text{at every }s\text{ on the way}. \tag{17}$$
The smallest value $X_{\min}$ of $X$ decides. Its position need not coincide with the maximum of $B$, because the bracket also varies. If it lies in the throat, where $\Delta\varphi=\Delta\varphi_m$, the escape condition is
$$\sin^2\theta<\frac1{R_m}\left(1-\frac{q\,\Delta\varphi_m}{E_0}\right).$$
A repulsive potential, $q\,\Delta\varphi_m>0$, narrows the cone, and an attractive one widens it. For $0<X_{\min}<1$, the fraction of a forward hemisphere that passes is $1-\sqrt{1-X_{\min}}$, by the integral in (16). For $X_{\min}\le0$ no particle passes.

## 9. Illustration: a magnetic-bottle photoelectron spectrometer

Photoelectrons leave a point on the axis, at $z=0$, on a model wafer that carries a gate oxide. The field there is $B_i$ = 1 T, and it falls to $B_f$ = 0.001 T at $z=d$. The flight length $d$ = 0.5 m and the kinetic energy $E_0$ = 10 eV are assumed. So is the field profile
$$B(z)=\frac{B_i}{1+z/\ell},\qquad \ell=\frac{d}{B_i/B_f-1},$$
which gives $\ell$ = 0.501 mm. The potential is constant up to $z=d$.

**Adiabaticity.** Let $\omega_i$ be the gyrofrequency at the source. The profile obeys $\omega'=-\omega^2/(\omega_i\ell)$, hence $\eta=-v_z/(\omega_i\ell)$. With the speed $v=\sqrt{2E_0/m}$ = 1.88 × 10⁶ m/s and $\omega_i$ = 1.76 × 10¹¹ s⁻¹, the bound on $|\eta|$ is
$$\varepsilon=\frac{v}{\omega_i\ell},$$
which equals 0.0213.

An electron that starts on the axis has $\zeta_0=0$ and therefore $b_0=-ia_0$. Two consequences follow. First, $|a|=|b|$ throughout, so $\mu/\mu_0=S/S_0$. Second, $\mathrm{Re}(a_0^*b_0)=0$, so $G_0=S_0$. In (11) the sum $|a|^2+\mathrm{Im}(a^*b)$ cannot be negative, and $\omega'$ is negative. So $v_z$ never decreases, and every electron emitted forward reaches $z=d$. Since $v_z$ rises to at most $v$, the total change of $\eta$ is at most $\varepsilon$. The argument that led to (8) then gives
$$\left|\ln\frac{\mu}{\mu_0}\right|\le\Lambda_1=\frac{\varepsilon}{1-\varepsilon}-\ln(1-\varepsilon),$$
with $\Lambda_1$ = 0.0433. Within the potentials of Section 1, the moment changes by at most 4.43 percent while the field falls by a factor of 1000.

**Collimation.** Constant $\mu$ and constant speed give $\sin^2\theta_f=(B_f/B_i)\sin^2\theta_i$. Emission angles up to 90° at the source are compressed into a cone of half-angle 1.81° at $z=d$. Allowing for the largest change of $\mu$ raises this limit to 1.85°.

**Loss cone.** Consider electrons released near the axis at $z=d$, isotropic over the hemisphere that faces the wafer, and take $\mu$ as invariant for them. For these the source field is the mirror throat, and $R_m=B_i/B_f$. By (15) the loss cone has the same half-angle of 1.81°. By (16) a fraction 5.00 × 10⁻⁴ of them reaches the wafer, and the field reflects the rest.

**Retarding potential.** Beyond $z=d$ let the field stay at $B_f$, and let the potential there fall smoothly to $-U$ relative to the source, with an assumed $U$ = 5 V. The premises are taken to hold in this region too. For electrons $q\,\Delta\varphi=eU$ at the barrier, where $e$ is the elementary charge, and (17) requires
$$E_0>\frac{eU}{1-(B_f/B_i)\sin^2\theta_i}.$$
The threshold thus depends on the emission angle. Between emission along the axis and emission at 90° it rises by
$$\Delta E=\frac{eU}{B_i/B_f-1},$$
which is 5.01 meV. For this model spectrometer, the conversion of transverse into parallel energy reduces the angular spread of the threshold to 0.100 percent of $eU$.